# Why a sparsely reactive sphere can capture at nearly full rate: a numerical check

```python
# Result under test: a reflecting sphere (radius R) with N absorbing discs
# (radius a) captures diffusing particles with rate constant
#     k = 4 pi D R N a / (N a + pi R),
# for many well-spread discs, a << R and small coverage f = N a^2/(4 R^2).
# D is the diffusion coefficient; k0 = 4 pi D R is the fully absorbing rate.
# Tests use R = D = 1. Distances between surface points are chords.
import numpy as np
from scipy.integrate import quad
from scipy.special import ellipkm1, eval_legendre
from scipy.spatial import cKDTree
from scipy.constants import Avogadro

rng = np.random.default_rng(12345)


def capture_ratio(number, radius):
    """Derived formula for k/k0 on a unit sphere."""
    return number * radius / (number * radius + np.pi)


def spread_points(number, lowest_z=-1.0):
    """Evenly spread points on the sphere, or on a polar cap."""
    index = np.arange(number)
    z = 1 - (1 - lowest_z) * (index + 0.5) / number
    angle = index * np.pi * (3 - np.sqrt(5))
    rho = np.sqrt(1 - z*z)
    return np.column_stack((rho*np.cos(angle), rho*np.sin(angle), z))


def response(distance, radial=1.0):
    """Deficit at radius 'radial' per unit flux into a surface point.

    'distance' is the straight distance from that surface point.
    """
    logarithm = np.log((radial+distance+1)/(radial+distance-1))
    return (1/distance - 0.5*logarithm) / (2*np.pi)


def self_response(radius):
    """Mean deficit over a disc per unit flux into that disc."""
    return 1/(4*radius) + (np.log(2*radius) - 1.5)/(4*np.pi)


def solve_fluxes(points, radius):
    """Disc fluxes for zero mean concentration on every disc.

    Each disc sees the other discs as point sinks.
    """
    squared = 2 - 2*(points @ points.T)
    np.fill_diagonal(squared, 1.0)
    matrix = response(np.sqrt(squared))
    np.fill_diagonal(matrix, self_response(radius))
    return np.linalg.solve(matrix, np.ones(len(points)))


def equal_flux_ratio(number, radius):
    """k/k0 with equal disc fluxes, averaging over sampled discs."""
    points = spread_points(number)
    rows = rng.choice(number, min(number, 200), replace=False)
    total = 0.0
    for row in rows:
        squared = 2 - 2*(points @ points[row])
        squared[row] = 1.0
        deficits = response(np.sqrt(squared))
        deficits[row] = self_response(radius)
        total += deficits.sum()
    return number / (4*np.pi*total/len(rows))


# Disc law: integrate the deficit made by the proposed flux density.
def disc_deficit(rho):
    def integrand(theta):
        source = np.sin(theta)
        m1 = ((rho-source)/(rho+source))**2
        return source*4*ellipkm1(m1)/(rho+source)/(4*np.pi**2)
    split = np.arcsin(rho)
    return (quad(integrand, 0, split, limit=200)[0]
            + quad(integrand, split, np.pi/2, limit=200)[0])


disc_rates = [1/disc_deficit(rho) for rho in (0.2, 0.5, 0.9)]
assert np.allclose(disc_rates, 4.0, rtol=1e-5)

# A surface flux P_l must give the deficit P_l r^(-l-1)/(l+1) at radius r.
for radial in (1.0, 1.2):
    for degree in (0, 1, 2, 5):
        projection = quad(
            lambda d: 2*np.pi*d/radial*response(d, radial)
            * eval_legendre(degree, (1+radial**2-d*d)/(2*radial)),
            radial-1, radial+1)[0]
        expected = radial**(-degree-1)/(degree+1)
        assert abs(projection - expected) < 1e-7

# The logarithmic part of the disc self-response, by direct sampling.
sample_count = 400000
sample_rho = np.sqrt(1-rng.random((2, sample_count))**2)
sample_phi = 2*np.pi*rng.random(sample_count)
pair_squared = (sample_rho[0]**2 + sample_rho[1]**2
                - 2*sample_rho[0]*sample_rho[1]*np.cos(sample_phi))
mean_log = 0.5*np.mean(np.log(pair_squared))
assert abs(mean_log - (np.log(4)-1.5)) < 0.006


# Free walks: jump to the largest sphere that stays outside the target.
def random_directions(number):
    vectors = rng.normal(size=(number, 3))
    return vectors/np.linalg.norm(vectors, axis=1)[:, None]


start_radius = 1.5
walk_count = 20000
positions = np.tile([0.0, 0.0, start_radius], (walk_count, 1))
landing_cosines = []
while len(positions):
    radii = np.linalg.norm(positions, axis=1)
    landed = radii < 1.0001
    landing_cosines.extend(positions[landed, 2]/radii[landed])
    keep = (~landed) & (radii < 1000)
    positions, radii = positions[keep], radii[keep]
    if len(positions):
        positions = positions + (radii-1)[:, None]*random_directions(
            len(positions))
return_fraction = len(landing_cosines)/walk_count
assert abs(return_fraction - 1/start_radius) < 0.015


def sample_landing_cosine(radius, number):
    inverse_s = 1/(radius-1) - 2*rng.random(number)/(radius**2-1)
    return np.clip((1+radius**2-inverse_s**-2)/(2*radius), -1, 1)


sampled_cosines = sample_landing_cosine(start_radius, 50000)
for power in (1, 2):
    assert abs(np.mean(np.array(landing_cosines)**power)
               - np.mean(sampled_cosines**power)) < 0.02

# At fixed N a/R the formula must improve as discs become finer.
ratios = []
for number in (100, 400, 1600):
    radius = np.pi/number
    points = spread_points(number)
    fluxes = solve_fluxes(points, radius)
    ratios.append(fluxes.sum()/(4*np.pi))
    if number == 400:
        field_points, field_fluxes = points, fluxes
errors = np.array(ratios) - 0.5
assert np.all(errors > 0)
assert 1.6 < errors[0]/errors[1] < 2.6
assert 1.6 < errors[1]/errors[2] < 2.6
fine_radius = np.pi/1600
fine_coverage = 1600*fine_radius**2/4
disc_factor = (1/ratios[2]-1)*1600*fine_radius/np.pi
cell_coefficient = (1-disc_factor)/np.sqrt(fine_coverage)
assert abs(cell_coefficient/(4/np.pi)-1) < 0.2  # round-cell estimate
assert abs(equal_flux_ratio(1600, fine_radius)/ratios[2]-1) < 0.01

# Ripples of the concentration must fade over about one disc spacing.
# Probes lie straight above the discs and in random directions.
spacing = np.sqrt(4*np.pi/400)
probe_directions = np.vstack((field_points, random_directions(400)))


def largest_ripple(height):
    radial = 1+height
    cosine = probe_directions @ field_points.T
    distance = np.sqrt(radial**2+1-2*radial*cosine)
    deficit = response(distance, radial) @ field_fluxes
    smooth = field_fluxes.sum()/(4*np.pi*radial)
    return np.max(np.abs(deficit-smooth))


near_ripple = largest_ripple(0.1*spacing)
far_ripple = largest_ripple(spacing)
assert far_ripple < 0.03, (near_ripple, far_ripple)
assert near_ripple > 3*far_ripple, (near_ripple, far_ripple)

# Bunched discs: same N and a, but all within 5 percent of the surface.
bunched_ratio = solve_fluxes(spread_points(400, 0.9),
                             np.pi/400).sum()/(4*np.pi)
assert bunched_ratio < 0.5*ratios[1]

# Repeated-contact simulation. A missed contact restarts at small height h.
contact_discs = 100
contact_radius = np.pi/contact_discs
height = contact_radius/20
tree = cKDTree(spread_points(contact_discs))
walkers = 6000
sites = random_directions(walkers)
captured = 0
first_try = None
contacts = 0
while len(sites):
    contacts += len(sites)
    nearest = tree.query(sites)[0]
    hit = nearest < contact_radius
    captured += hit.sum()
    if first_try is None:
        first_try = hit.mean()
    sites = sites[~hit]
    sites = sites[rng.random(len(sites)) < 1/(1+height)]
    if len(sites):
        cosine = sample_landing_cosine(1+height, len(sites))
        tangent = rng.normal(size=sites.shape)
        tangent -= np.sum(tangent*sites, axis=1)[:, None]*sites
        tangent /= np.linalg.norm(tangent, axis=1)[:, None]
        sites = (cosine[:, None]*sites
                 + np.sqrt(1-cosine**2)[:, None]*tangent)
        sites /= np.linalg.norm(sites, axis=1)[:, None]
simulated_ratio = captured/walkers
# Allowance: finite restart height (about 0.02) plus sampling noise.
assert abs(simulated_ratio-ratios[0]) < 0.04, (simulated_ratio, ratios[0])
assert simulated_ratio > 10*first_try

# Worked example with round model parameters.
R = 1.0       # micrometre
a = 0.001     # micrometre
D = 1000.0    # micrometre^2/s
k0 = 4*np.pi*D*R
print(f"sphere radius R = {R:.3f} um")
print(f"disc radius a = {a:.3f} um")
print(f"diffusion coefficient D = {D:.0f} um^2/s")
print(f"fully absorbing rate k0 = {k0:.1f} um^3/s")
print(f"single-disc rate 4Da = {4*D*a:.3f} um^3/s")
print(f"escape probability from height a = {a/(R+a):.6f}")
print(f"number of tries, scale R/a = {R/a:.0f}")
print(f"formula half-rate disc number pi R/a = {np.pi*R/a:.1f}")
print(f"formula half-rate coverage = {100*np.pi*a/(4*R):.4f} percent")
for N in (1000, 3000, 10000, 30000):
    coverage = N*a*a/(4*R*R)
    formula = capture_ratio(N, a/R)
    numerical = equal_flux_ratio(N, a/R)
    assert abs(formula/numerical-1) < 0.03
    print(f"N = {N}: coverage = {100*coverage:.3f} percent, "
          f"k/k0 formula = {formula:.4f}, multi-disc = {numerical:.4f}")
k = k0*formula
litres_per_um3 = 1e-15
print("For N = 30000:")
print(f"  Na/(pi R) = {N*a/(np.pi*R):.4f}")
print(f"  effective surface concentration cs/cinf = {1-formula:.4f}")
print(f"  sum of isolated-disc rates = {4*D*N*a:.1f} um^3/s")
print(f"  capture rate k = {k:.1f} um^3/s")
print(f"  capture rate k = {k*litres_per_um3*Avogadro:.4e} L/(mol s)")
print(f"  cell factor 1-(4/pi)sqrt(f) = "
      f"{1-4/np.pi*np.sqrt(coverage):.4f}")
coarse_ratio = equal_flux_ratio(300, 0.01)
print("Same coverage, N = 300 and a = 0.010 um:")
print(f"  k/k0 formula = {capture_ratio(300, 0.01):.4f}, "
      f"multi-disc = {coarse_ratio:.4f}")
print("Tests on a unit sphere with Na = pi R (formula k/k0 = 0.5):")
for number, ratio in zip((100, 400, 1600), ratios):
    print(f"  N = {number}: multi-disc k/k0 = {ratio:.4f}")
print(f"  fitted sqrt(f) coefficient, N = 1600: {cell_coefficient:.3f}")
print(f"  round-cell coefficient 4/pi = {4/np.pi:.3f}")
print(f"  400 discs bunched on 5 percent of area: {bunched_ratio:.4f}")
print(f"  largest probed point-sink ripple/cinf at 0.1 spacing: {near_ripple:.4f}")
print(f"  largest probed point-sink ripple/cinf at 1 spacing: {far_ripple:.4f}")
print(f"Free-walk return fraction from 1.5 R = {return_fraction:.4f}")
print("Repeated-contact simulation, N = 100, Na = pi R:")
print(f"  restart height h/a = {height/contact_radius:.3f}")
print(f"  captured at first contact = {first_try:.4f}")
print(f"  captured eventually = {simulated_ratio:.4f}")
print(f"  mean contacts per particle = {contacts/walkers:.1f}")
print("all assertions hold")
```

Printed output:

```
sphere radius R = 1.000 um
disc radius a = 0.001 um
diffusion coefficient D = 1000 um^2/s
fully absorbing rate k0 = 12566.4 um^3/s
single-disc rate 4Da = 4.000 um^3/s
escape probability from height a = 0.000999
number of tries, scale R/a = 1000
formula half-rate disc number pi R/a = 3141.6
formula half-rate coverage = 0.0785 percent
N = 1000: coverage = 0.025 percent, k/k0 formula = 0.2415, multi-disc = 0.2458
N = 3000: coverage = 0.075 percent, k/k0 formula = 0.4885, multi-disc = 0.4985
N = 10000: coverage = 0.250 percent, k/k0 formula = 0.7609, multi-disc = 0.7740
N = 30000: coverage = 0.750 percent, k/k0 formula = 0.9052, multi-disc = 0.9158
For N = 30000:
  Na/(pi R) = 9.5493
  effective surface concentration cs/cinf = 0.0948
  sum of isolated-disc rates = 120000.0 um^3/s
  capture rate k = 11375.2 um^3/s
  capture rate k = 6.8503e+12 L/(mol s)
  cell factor 1-(4/pi)sqrt(f) = 0.8897
Same coverage, N = 300 and a = 0.010 um:
  k/k0 formula = 0.4885, multi-disc = 0.5224
Tests on a unit sphere with Na = pi R (formula k/k0 = 0.5):
  N = 100: multi-disc k/k0 = 0.5654
  N = 400: multi-disc k/k0 = 0.5304
  N = 1600: multi-disc k/k0 = 0.5146
  fitted sqrt(f) coefficient, N = 1600: 1.442
  round-cell coefficient 4/pi = 1.273
  400 discs bunched on 5 percent of area: 0.1682
  largest probed point-sink ripple/cinf at 0.1 spacing: 0.1009
  largest probed point-sink ripple/cinf at 1 spacing: 0.0008
Free-walk return fraction from 1.5 R = 0.6661
Repeated-contact simulation, N = 100, Na = pi R:
  restart height h/a = 0.050
  captured at first contact = 0.0262
  captured eventually = 0.5563
  mean contacts per particle = 283.3
all assertions hold
```
